# Charged-defect scattering matrix elements from supercells and the Brooks-Herring limit: a numerical check

```python
# Result under test: the matrix element of an isolated charged defect between
# primitive-cell Bloch states follows from a periodic supercell potential difference:
#   M = box integral of (DeltaV - periodic model potential - far constant)
#       + Fourier sum of the isolated, carrier-screened model potential,
# and in the small-k Born limit it gives the Brooks-Herring momentum relaxation rate
#   1/tau = n e^4 [ln(1+g) - g/(1+g)] / (16 pi sqrt(2m) (eps0 eps)^2 E^1.5), g = 4k^2/qs^2.
# Symbols: k wave vector from the band minimum, q = k_out - k_in, qs inverse Debye length,
# n donor density, eps relative permittivity, m effective mass, E carrier energy.
# Internal units: eV, nm, s. Bloch states have cell-averaged |u|^2 = 1, so M is in eV nm^3.
# The crystal is a separable cosine model; the band used is the upper one at the zone corner.
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

HBAR = C.hbar / C.e                                  # eV s
KIN = C.hbar**2 / (2 * C.m_e * C.e) * 1e18           # hbar^2/2m0, eV nm^2
COUL = C.e / C.epsilon_0 * 1e9                       # e^2/eps0, eV nm

# Rough typical GaAs parameters
MASS, EPS, EPS_INF = 0.067, 12.9, 10.9
TEMP, DENS_CM3 = 77.0, 1e15
PHONON_LO, DEFPOT, STIFF_PA, PIEZO_K2, GAP_REAL = 0.036, 7.0, 1.4e11, 0.003, 1.5
# Model crystal and model defect
A = 0.565 / 2                                        # nm, one site per atomic volume
LAM = 4.0                                            # 1/nm, dielectric crossover
S_CORE, S_MODEL = 0.08, 0.20                         # nm, Gaussian widths
SHIFT = 0.10                                         # eV, difference of potential zeros

KT = C.k * TEMP / C.e
DENS = DENS_CM3 * 1e-21                              # 1/nm^3
KIN_EFF = KIN / MASS
QS2 = DENS * COUL / (EPS * KT)
ENERGY = 3 * KT
K0 = np.sqrt(ENERGY / KIN_EFF)

# ---------- Bloch states of the model crystal ----------
ORDERS = np.arange(-5, 5)


def solve_1d(dk, u):
    wave = (np.pi + 2 * np.pi * ORDERS) / A + dk
    ham = np.diag(KIN * wave**2) + u * (np.eye(10, k=1) + np.eye(10, k=-1))
    energies, vectors = np.linalg.eigh(ham)
    return energies, vectors, wave


def inverse_mass(u):
    e, v, wave = solve_1d(0.0, u)
    p = v.T @ (wave * v[:, 1])
    others = np.arange(10) != 1
    return 1 + 4 * KIN * np.sum(p[others]**2 / (e[1] - e[others]))


U_LAT = brentq(lambda u: inverse_mass(u) - 1 / MASS, 0.1, 3.0)
edge = solve_1d(0.0, U_LAT)[0]
gap_model = edge[1] - edge[0]
dk_test = 0.01
curv = (solve_1d(dk_test, U_LAT)[0][1] - edge[1]) / (KIN * dk_test**2)
assert abs(curv * MASS - 1) < 1e-3


def band_energy(k):
    return sum(solve_1d(c, U_LAT)[0][1] - edge[1] for c in k)


PAIR_G = 2 * np.pi / A * np.arange(-9, 10)


def pair_coefficients(k_in, k_out):
    """Fourier coefficients of conj(u_out)*u_in, one array per axis."""
    return [np.correlate(solve_1d(ki, U_LAT)[1][:, 1],
                         solve_1d(ko, U_LAT)[1][:, 1], 'full')
            for ki, ko in zip(k_in, k_out)]


# ---------- defect potentials in Fourier space ----------
def eps_lattice(q2):
    return 1 + (EPS - 1) / (1 + q2 / LAM**2)


def v_ion(q2):
    return -COUL * np.exp(-q2 * S_CORE**2 / 2) / (q2 * eps_lattice(q2))


def v_model(q2, qs2):
    return -COUL / EPS * np.exp(-q2 * S_MODEL**2 / 2) / (q2 + qs2)


def v_joint(q2, qs2):
    """Lattice and free carriers screen together."""
    return -COUL * np.exp(-q2 * S_CORE**2 / 2) / (q2 * eps_lattice(q2) + EPS * qs2)


# ---------- supercell data and the alignment ----------
def make_supercell(cells):
    points, length = 6 * cells, cells * A
    x = np.fft.fftfreq(points) * length
    g = 2 * np.pi * np.fft.fftfreq(points, d=length / points)
    q2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
    q2[0, 0, 0] = 1.0

    def periodic(values):
        values[0, 0, 0] = 0.0
        return np.real(np.fft.ifftn(values)) * points**3 / length**3

    delta_v = periodic(v_ion(q2)) + SHIFT
    diff = delta_v - periodic(v_model(q2, 0.0))
    radius = np.sqrt(x[:, None, None]**2 + x[None, :, None]**2 + x[None, None, :]**2)
    const = diff[radius > 0.8 * np.sqrt(3) / 2 * length].mean()
    return dict(x=x, length=length, const=const, short=(diff - const).astype(complex),
                zero_mean=(diff - diff.mean()).astype(complex),
                raw=(delta_v - delta_v.mean()).astype(complex))


def box_element(cell, pot, k_in, k_out):
    pair = pair_coefficients(k_in, k_out)
    q = k_out - k_in
    w = [np.exp(1j * np.outer(cell['x'], PAIR_G - q[i])) @ pair[i] for i in range(3)]
    step = cell['length'] / len(cell['x'])
    return step**3 * (((pot @ w[2]) @ w[1]) @ w[0])


def series_element(v_of_q2, k_in, k_out):
    pair = [b[5:14] for b in pair_coefficients(k_in, k_out)]
    s = [(k_out[i] - k_in[i] - PAIR_G[5:14])**2 for i in range(3)]
    q2 = s[0][:, None, None] + s[1][None, :, None] + s[2][None, None, :]
    return np.einsum('i,j,k,ijk->', pair[0], pair[1], pair[2], v_of_q2(q2))


def full_element(cell, k_in, k_out, qs2):
    return (box_element(cell, cell['short'], k_in, k_out)
            + series_element(lambda q2: v_model(q2, qs2), k_in, k_out))


AXIS = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
SIDE1 = np.cross(AXIS, [1.0, 0.0, 0.0])
SIDE1 /= np.linalg.norm(SIDE1)
SIDE2 = np.cross(AXIS, SIDE1)


def outgoing(k, cosine, phi):
    sine = np.sqrt(max(0.0, 1 - cosine**2))
    return k * (cosine * AXIS + sine * (np.cos(phi) * SIDE1 + np.sin(phi) * SIDE2))


small, large = make_supercell(8), make_supercell(12)
v_short_integral = -COUL / EPS * ((EPS - 1) / (EPS * LAM**2) + (S_MODEL**2 - S_CORE**2) / 2)
for cell in (small, large):
    assert abs(cell['const'] - SHIFT + v_short_integral / cell['length']**3) < 2e-6

# supercell route against the infinite-crystal Fourier sum
k_in = K0 * AXIS
worst_bare = worst_screened = 0.0
for cell in (small, large):
    for cosine in (0.9, 0.5, -0.3, -0.95):
        k_out = outgoing(K0, cosine, 0.7)
        bare = series_element(v_ion, k_in, k_out)
        joint = series_element(lambda q2: v_joint(q2, QS2), k_in, k_out)
        worst_bare = max(worst_bare, abs(full_element(cell, k_in, k_out, 0.0) / bare - 1))
        worst_screened = max(worst_screened,
                             abs(full_element(cell, k_in, k_out, QS2) / joint - 1))
assert worst_bare < 1e-5
assert worst_screened < 2e-4

# what goes wrong without tail treatment or alignment (60 degree scattering)
k60 = outgoing(K0, 0.5, 0.7)
m_good = abs(full_element(small, k_in, k60, QS2))
m_point = COUL / EPS / (K0**2 + QS2)
m_raw = [abs(box_element(c, c['raw'], k_in, k60)) for c in (small, large)]
err_mean = [abs(box_element(c, c['zero_mean'] - c['short'], k_in, k60))
            for c in (small, large)]
err_shift = [abs(box_element(c, np.full_like(c['short'], SHIFT), k_in, k60))
             for c in (small, large)]
assert max(m_raw) < 0.1 * m_good
assert abs(err_mean[0] / err_mean[1] - 1) < 0.03
assert abs(err_shift[1] / err_shift[0] / 1.5**3 - 1) < 0.03
k_comm = np.array([2 * np.pi / small['length'], 0.0, 0.0])
assert abs(box_element(small, np.ones_like(small['short']), np.zeros(3), k_comm)) < 1e-9


# ---------- rates ----------
def log_factor(g):
    return np.log1p(g) - g / (1 + g)


def brooks_herring(k, qs2):
    return (DENS * (COUL / EPS)**2 * log_factor(4 * k**2 / qs2)
            / (8 * np.pi * HBAR * 2 * KIN_EFF * k**3))


def shell_rate(element, k, qs2):
    """Momentum relaxation rate from |M|^2 on the sphere |k_out| = k."""
    width = qs2 / (2 * k**2)
    top = np.log1p(2 / width)
    nodes, weights = np.polynomial.legendre.leggauss(24)
    total = 0.0
    for t, wt in zip((nodes + 1) * top / 2, weights * top / 2):
        x = width * np.expm1(t)
        m2 = np.mean([abs(element(k * AXIS, outgoing(k, 1 - x, phi), qs2))**2
                      for phi in 2 * np.pi * (np.arange(8) + 0.3) / 8])
        total += wt * width * np.exp(t) * x * m2
    return DENS * k * total / (2 * np.pi * HBAR * 2 * KIN_EFF)


def crystal_element(ki, ko, qs2):
    return full_element(small, ki, ko, qs2)


def overlap_element(ki, ko, qs2):
    """Point-charge potential times the Bloch overlap only."""
    overlap = np.prod([b[9] for b in pair_coefficients(ki, ko)])
    return COUL / EPS * overlap / (np.sum((ko - ki)**2) + qs2)


rate_bh = brooks_herring(K0, QS2)
rate_crystal = shell_rate(crystal_element, K0, QS2)
dev_full = rate_crystal / rate_bh - 1
dev_half = shell_rate(crystal_element, K0 / 2, QS2 / 4) / brooks_herring(K0 / 2, QS2 / 4) - 1
dev_overlap = shell_rate(overlap_element, K0, QS2) / rate_bh - 1
assert abs(dev_full) < 0.03
assert 3.5 < dev_full / dev_half < 4.5
assert dev_overlap < 0 < dev_full - dev_overlap


def golden_rate(m2_of_q2, k_a, k_b, power):
    """Golden-rule rate, weight (1-cos)^power, parabolic final states."""
    value = quad(lambda x: x**power * m2_of_q2((k_a - k_b)**2 + 2 * k_a * k_b * x),
                 0, 2, points=[1e-3, 1e-2, 1e-1], limit=200)[0]
    return k_b * value / (2 * np.pi * HBAR * 2 * KIN_EFF)


direct = DENS * golden_rate(lambda q2: (COUL / EPS / (q2 + QS2))**2, K0, K0, 1)
assert abs(direct / rate_bh - 1) < 1e-6
rate_si = (DENS_CM3 * 1e6 * C.e**4 * log_factor(4 * K0**2 / QS2)
           / (16 * np.pi * np.sqrt(2 * MASS * C.m_e) * (C.epsilon_0 * EPS)**2
              * (ENERGY * C.e)**1.5))
assert abs(rate_si / rate_bh - 1) < 1e-8

weight_sum = quad(lambda x: x**1.5 * np.exp(-x), 0, 40)[0]
tau_mean = quad(lambda x: x**1.5 * np.exp(-x)
                / brooks_herring(np.sqrt(x * KT / KIN_EFF), QS2),
                1e-4, 40, limit=200)[0] / weight_sum
mobility = C.e * tau_mean / (MASS * C.m_e) * 1e4

# ---------- beyond Born: phase shifts in units of the effective Bohr radius ----------
BOHR = 4 * np.pi * EPS * 2 * KIN_EFF / COUL
K_RED, DEBYE_RED = K0 * BOHR, 1 / (np.sqrt(QS2) * BOHR)


def phase_shift_ratio(strength, lmax=120, h=0.01):
    """Transport cross-section over its Born value; strength > 0 attracts."""
    l = np.arange(lmax + 1)
    count = int(12 * DEBYE_RED / h)
    start = 2 * l + 4

    def numerov_weight(r):
        return 1 + h**2 / 12 * (K_RED**2 + 2 * strength * np.exp(-r / DEBYE_RED) / r
                                - l * (l + 1) / r**2)

    ratio = np.ones(lmax + 1)
    w = numerov_weight(3 * h)
    for n in range(3, count):
        w_next = numerov_weight((n + 1) * h)
        new = 12 / w - 10 - 1 / ratio
        if n < start[-1]:
            series = (((n + 1) / n)**(l + 1) * (1 - strength * (n + 1) * h / (l + 1))
                      / (1 - strength * n * h / (l + 1)) * w_next / w)
            new = np.where(n >= start, new, series)
        ratio, w_last, w = new, w, w_next
    rho = ratio * w_last / w
    r1, r2 = (count - 1) * h, count * h
    j1, j2 = r1 * spherical_jn(l, K_RED * r1), r2 * spherical_jn(l, K_RED * r2)
    y1, y2 = r1 * spherical_yn(l, K_RED * r1), r2 * spherical_yn(l, K_RED * r2)
    delta = np.arctan((j2 - rho * j1) / (y2 - rho * y1))
    sigma = 4 * np.pi / K_RED**2 * np.sum((l[:-1] + 1) * np.sin(delta[:-1] - delta[1:])**2)
    born = 2 * np.pi * strength**2 / K_RED**4 * log_factor(4 * (K_RED * DEBYE_RED)**2)
    return sigma / born


weak_plus, weak_minus = phase_shift_ratio(0.02), phase_shift_ratio(-0.02)
assert abs(weak_plus - 1) < 0.03 and abs(weak_minus - 1) < 0.03
assert abs((weak_plus + weak_minus) / 2 - 1) < 2e-3
ratio_donor, ratio_repulsive = phase_shift_ratio(1.0), phase_shift_ratio(-1.0)

# ---------- sizes of neglected effects ----------
occupation = 1 / np.expm1(PHONON_LO / KT)
k_abs = np.sqrt((ENERGY + PHONON_LO) / KIN_EFF)
polar = COUL * PHONON_LO / 2 * (1 / EPS_INF - 1 / EPS)
rate_lo = golden_rate(lambda q2: occupation * polar / q2, K0, k_abs, 0)
alpha = COUL / (4 * np.pi) * (1 / EPS_INF - 1 / EPS) / np.sqrt(4 * KIN_EFF * PHONON_LO)
lo_closed = (2 * alpha * PHONON_LO / HBAR * occupation * np.sqrt(PHONON_LO / ENERGY)
             * np.arcsinh(np.sqrt(ENERGY / PHONON_LO)))
assert abs(rate_lo / lo_closed - 1) < 1e-6
stiffness = STIFF_PA / C.e * 1e-27                   # eV/nm^3
rate_ac = golden_rate(lambda q2: DEFPOT**2 * KT / stiffness, K0, K0, 1)
rate_pz = golden_rate(lambda q2: COUL / EPS * PIEZO_K2 * KT / q2, K0, K0, 1)
n_band = 2 * (KT / (4 * np.pi * KIN_EFF))**1.5
binding = KIN_EFF / BOHR**2
neutral = 2 * DENS / n_band * np.exp(binding / KT)

print(f"temperature {TEMP:.0f} K, ionised donors {DENS_CM3:.1e} cm^-3")
print(f"mass {MASS} m0, static eps {EPS}, clamped-ion eps {EPS_INF}")
print(f"model cell edge {A:.4f} nm, lattice Fourier coefficient {U_LAT:.4f} eV")
print(f"model gap {gap_model:.3f} eV, dielectric crossover {LAM:.1f} 1/nm")
print(f"core width {S_CORE:.2f} nm, model-charge width {S_MODEL:.2f} nm")
print(f"thermal energy kT {KT*1e3:.3f} meV, carrier energy 3kT {ENERGY*1e3:.2f} meV")
print(f"wave number k {K0:.4f} 1/nm, Debye length {1/np.sqrt(QS2):.1f} nm")
print(f"gamma^2 = 4k^2/qs^2: {4*K0**2/QS2:.1f}, bracket {log_factor(4*K0**2/QS2):.4f}")
print(f"imposed difference of potential zeros {SHIFT:.3f} eV")
print(f"integral of short-range potential {v_short_integral:.4f} eV nm^3")
for name, cell in (("8^3", small), ("12^3", large)):
    print(f"supercell {name}: edge {cell['length']:.3f} nm, far constant {cell['const']:.6f} eV")
print(f"largest relative error of M, unscreened: {worst_bare:.1e}")
print(f"largest relative error of M, tail-only carrier screening: {worst_screened:.1e}")
print(f"60 deg: |M| supercell route {m_good:.3f} eV nm^3")
print(f"60 deg: |M| screened point charge {m_point:.3f} eV nm^3")
print(f"60 deg: |M| raw box (grid sum), 8^3 and 12^3: {m_raw[0]:.4f}, {m_raw[1]:.4f} eV nm^3")
print(f"error, zero-mean alignment, 8^3 and 12^3: {err_mean[0]:.4f}, {err_mean[1]:.4f} eV nm^3")
print(f"error from the imposed difference of zeros alone, 8^3 and 12^3: {err_shift[0]:.3f}, {err_shift[1]:.3f} eV nm^3")
print(f"Brooks-Herring rate at 3kT {rate_bh:.4e} 1/s, time {1e12/rate_bh:.3f} ps")
print(f"rate from supercell elements {rate_crystal:.4e} 1/s")
print(f"deviation from Brooks-Herring at k {100*dev_full:.3f} %, at k/2 {100*dev_half:.3f} %")
print(f"deviation from Bloch overlap alone {100*dev_overlap:.3f} %")
print(f"mean relaxation time {tau_mean*1e12:.3f} ps")
print(f"Brooks-Herring mobility {mobility:.3e} cm2/Vs")
print(f"effective Bohr radius {BOHR:.2f} nm, k times Bohr radius {K_RED:.3f}")
print(f"phase-shift/Born rate (deviations mostly s-wave start error), coupling +0.02 and -0.02: {weak_plus:.5f}, {weak_minus:.5f}")
print(f"phase-shift/Born rate, full attraction {ratio_donor:.3f}, repulsion {ratio_repulsive:.3f}")
print(f"factor (eps static/clamped)^2 in rate prefactor {(EPS/EPS_INF)**2:.3f}")
print(f"inputs: LO phonon {PHONON_LO*1e3:.0f} meV, deformation potential {DEFPOT:.0f} eV")
print(f"inputs: stiffness {STIFF_PA/1e9:.0f} GPa, piezo coupling K^2 {PIEZO_K2}")
print(f"LO absorption rate {rate_lo:.2e} 1/s")
print(f"acoustic rate {rate_ac:.2e} 1/s, piezoelectric rate {rate_pz:.2e} 1/s")
print(f"phonon sum / Brooks-Herring rate {(rate_lo+rate_ac+rate_pz)/rate_bh:.3f}")
print(f"band density of states {n_band*1e21:.2e} cm^-3, n/Nc {DENS/n_band:.4f}")
print(f"degeneracy correction to qs^2 about {100*DENS/n_band/np.sqrt(8):.2f} %")
print(f"model band energy at k {band_energy(k_in)*1e3:.2f} meV (parabolic {ENERGY*1e3:.2f})")
print(f"carrier energy / rough GaAs gap of {GAP_REAL} eV: {ENERGY/GAP_REAL:.4f}")
print(f"unscreened donor binding {binding*1e3:.2f} meV, neutral/ionised donors {neutral:.3f}")
print(f"mean donor spacing n^(-1/3) {DENS**(-1/3):.0f} nm")
print("verified")
```

It prints:

```
temperature 77 K, ionised donors 1.0e+15 cm^-3
mass 0.067 m0, static eps 12.9, clamped-ion eps 10.9
model cell edge 0.2825 nm, lattice Fourier coefficient 0.6778 eV
model gap 1.355 eV, dielectric crossover 4.0 1/nm
core width 0.08 nm, model-charge width 0.20 nm
thermal energy kT 6.635 meV, carrier energy 3kT 19.91 meV
wave number k 0.1871 1/nm, Debye length 68.8 nm
gamma^2 = 4k^2/qs^2: 662.4, bracket 5.4988
imposed difference of potential zeros 0.100 eV
integral of short-range potential -0.1044 eV nm^3
supercell 8^3: edge 2.260 nm, far constant 0.109048 eV
supercell 12^3: edge 3.390 nm, far constant 0.102681 eV
largest relative error of M, unscreened: 1.2e-09
largest relative error of M, tail-only carrier screening: 2.8e-05
60 deg: |M| supercell route 39.658 eV nm^3
60 deg: |M| screened point charge 39.831 eV nm^3
60 deg: |M| raw box (grid sum), 8^3 and 12^3: 0.0195, 0.0265 eV nm^3
error, zero-mean alignment, 8^3 and 12^3: 0.1031, 0.1021 eV nm^3
error from the imposed difference of zeros alone, 8^3 and 12^3: 1.139, 3.809 eV nm^3
Brooks-Herring rate at 3kT 8.7806e+10 1/s, time 11.389 ps
rate from supercell elements 8.7263e+10 1/s
deviation from Brooks-Herring at k -0.619 %, at k/2 -0.159 %
deviation from Bloch overlap alone -0.949 %
mean relaxation time 9.709 ps
Brooks-Herring mobility 2.549e+05 cm2/Vs
effective Bohr radius 10.19 nm, k times Bohr radius 1.906
phase-shift/Born rate (deviations mostly s-wave start error), coupling +0.02 and -0.02: 0.99453, 1.00504
phase-shift/Born rate, full attraction 0.967, repulsion 0.855
factor (eps static/clamped)^2 in rate prefactor 1.401
inputs: LO phonon 36 meV, deformation potential 7 eV
inputs: stiffness 140 GPa, piezo coupling K^2 0.003
LO absorption rate 3.20e+10 1/s
acoustic rate 2.96e+10 1/s, piezoelectric rate 3.17e+10 1/s
phonon sum / Brooks-Herring rate 1.063
band density of states 5.66e+16 cm^-3, n/Nc 0.0177
degeneracy correction to qs^2 about 0.62 %
model band energy at k 19.78 meV (parabolic 19.91)
carrier energy / rough GaAs gap of 1.5 eV: 0.0133
unscreened donor binding 5.48 meV, neutral/ionised donors 0.081
mean donor spacing n^(-1/3) 100 nm
verified
```
